Absorption and Energy Loss from One Dyson Equation

**1. What dimensions and symmetry allow**

A uniform field acts on a crystal cell through its polarizability α, which in Hartree atomic units is a volume. A density wave of small wavevector q carries a factor q²α/Ω, where Ω is the cell volume, and the long-range Coulomb term multiplies it by 4π/q². The wavevector cancels, leaving one dimensionless number:

x = 4πα/Ω.

In a cubic crystal α is a scalar at q → 0, so x does not depend on direction. Whatever the G=0 Coulomb term does to a spectrum, it does through x, and it must fade when Ω grows at fixed finite α. For a resonance of oscillator strength f, the ratio f/Ω has the dimension of a squared frequency. The natural measure of the effect is therefore a shift of ω² proportional to f/Ω. The factors, and the meaning of "fade" near a resonance where α is large, remain to be found.

**2. Simplest case: one oscillator per cell**

Let φ be the potential energy of an electron and n the induced number density, both varying as exp(iq·r − iωt). Put z = ω + iη with η > 0. The force on an electron is −iqφ. The summed displacement in a cell is α times this force, X = −iqαφ, and the density follows from the divergence of the displacement:

n = −iq·X/Ω = −(q²α/Ω) φ.

The φ that drives the electrons is the total potential, external plus induced. The irreducible polarizability P is defined by n = Pφ_tot, so here P = −q²α/Ω. With v₀ = 4π/q²,

φ_tot = φ_ext + v₀n = φ_ext + v₀Pφ_tot,

ε = φ_ext/φ_tot = 1 − v₀P = 1 + 4πα/Ω.

For α = f/(ω₀² − z²), ε has its pole at ω₀. Its zero follows from ω² − ω₀² = 4πf/Ω:

ω_L² = ω₀² + 4πf/Ω.

Light is absorbed according to Im ε, which peaks at the pole. A fast electron supplies an external potential and loses energy according to −Im(1/ε), which peaks at the zero. At a zero, φ_tot can be finite with φ_ext = 0: the charge oscillation sustains itself.

Two limits check the formula. For Ω → ∞ the zero returns to ω₀. For ω₀ → 0 with f = N electrons per cell it becomes the free-electron plasma frequency, ω_p² = 4πN/Ω.

Take ω₀ = 0.5 hartree, N = 2 and a simple cubic cell of edge a = 7 bohr, so Ω = 343 bohr³. Then

ω_p² = 4π·2/343 = 0.07327 hartree²,

ω_L = √(0.25 + 0.07327) = 0.5686 hartree.

**3. General case: local fields**

In a real crystal the response to a wave q contains all components q+G. Now P is a matrix in G and G′, and v is diagonal with v_G = 4π/|q+G|². Let v̄ be v with its G=0 element replaced by zero. Let the external potential have a G=0 component alone, written φ_ext|0⟩. Then

n = Pφ_tot,  φ_tot = φ_ext|0⟩ + vn.

Eliminating φ_tot gives n = χ|0⟩φ_ext, where

χ = P + Pvχ.

To refer the same density to the total macroscopic potential φ₀, the G=0 component of φ_tot, separate that component. The others come from the induced density alone, so

φ_tot = φ₀|0⟩ + v̄n.

Insert this in n = Pφ_tot and collect n:

(1 − Pv̄)n = P|0⟩φ₀.

Hence n = χ̄|0⟩φ₀ with

χ̄ = P + Pv̄χ̄.

The two Dyson equations have the same P and the same G≠0 Coulomb terms. They differ in one element of v because they answer two questions: χ gives the response to the external potential, χ̄ the response to the total macroscopic potential.

The heads are linked by φ₀ = φ_ext + v₀n₀ and n₀ = χ̄₀₀φ₀. Substitution gives n₀(1 − v₀χ̄₀₀) = χ̄₀₀φ_ext, so

χ₀₀ = χ̄₀₀/(1 − v₀χ̄₀₀).

The macroscopic dielectric function is φ_ext/φ₀. With the matrix ε = 1 − vP, φ_tot = ε⁻¹φ_ext|0⟩, and therefore

ε_M = 1/(ε⁻¹)₀₀ = 1 − v₀χ̄₀₀,

1/ε_M = 1 + v₀χ₀₀.

The spectra are

absorption: Im ε_M = −v₀ Im χ̄₀₀,

loss: −Im(1/ε_M) = −v₀ Im χ₀₀ = Im ε_M/|ε_M|².

Nothing was assumed about P except that the inverses exist. If P contains the screened electron–hole attraction, as in the Bethe–Salpeter equation, the argument is unchanged, because v still acts through the density.

One assumption enters in calling Im ε_M optical absorption. Light is transverse, whereas φ is longitudinal. Without the G=0 term, the response of an insulator at q → 0 is a regular tensor, and in a cubic crystal that tensor is isotropic. Longitudinal and transverse values then agree. In lower symmetry the direction must be kept.

The test of this stage uses a dense random P, for which the density and total potential are solved directly and compared with χ̄₀₀. If all G≠0 terms are dropped, section 2 returns.

**4. Where the peaks lie**

For a closed shell with real orbitals in each cell and no hopping between cells, take the independent-particle P. This is the random-phase approximation (RPA). A transition t has energy Δ_t and amplitude ρ_t(k) = ⟨0|exp(−ik·r)|t⟩. Spin gives a factor 2, and the two time orders give 1/(z−Δ) − 1/(z+Δ) = 2Δ/(z²−Δ²). Thus

P = R D R†,  R_Gt = ρ_t(q+G)/√Ω,  D_t = 4Δ_t/(z² − Δ_t²).

Try χ = R X R† in the Dyson equation. It is satisfied if X = D + DKX, where K = R†vR, that is

K_tt′ = (1/Ω) Σ_G v_G ρ_t*(q+G) ρ_t′(q+G).

So X = (D⁻¹ − K)⁻¹. Since D⁻¹ = (z² − Δ²)/(4Δ), taking a factor 1/(2√Δ) out on each side gives

X = 2√Δ (z² − C)⁻¹ 2√Δ,

C = Δ² + 4√Δ K √Δ.

The eigenvalues of C are squared mode energies. Absorption uses K̄, without G=0, and has energies T_i. Loss uses the full K and has energies L_i. As K̄ is positive semidefinite, all T_i² are positive.

For q → 0, orthogonality removes the constant term and ρ_t(q) → −iq·d_t, with d_t = ⟨0|r|t⟩. The G=0 term is then

K − K̄ = (4π/Ω)(q̂·d)(q̂·d)ᵀ,

C_L − C_T = (4π/Ω) u uᵀ,  u_t = 2√Δ_t q̂·d_t.

This is a positive matrix of rank one. Let f_i be the squared projection of u on absorption mode i. Then χ̄₀₀ = −q²ᾱ/Ω, and

ᾱ = Σ_i f_i/(T_i² − z²),  ε_M = 1 + 4πᾱ/Ω.

The determinant rule for a rank-one change gives, at η = 0,

det(ω² − C_L) = det(ω² − C_T) · [1 − (4π/Ω)uᵀ(ω² − C_T)⁻¹u]
= det(ω² − C_T) · ε_M(ω).

The bracket is ε_M because −uᵀ(ω² − C_T)⁻¹u = Σ f_i/(T_i² − ω²). Loss modes that carry dipole strength are therefore zeros of ε_M. Modes with f_i = 0 stay where they are.

As a function of s = ω², ε_M has the slope (4π/Ω) Σ f_i/(T_i² − s)² > 0. Just above a pole it starts at −∞, and it climbs to +∞ at the next pole, or to 1 after the last. It crosses zero once in each such interval. Below the first pole every term is positive and there is no zero. With dark modes included, the ordered lists obey

T_i ≤ L_i ≤ T_{i+1}.

Every shift is upward or zero. Taking the trace of C_L − C_T gives the total:

Σ_i (L_i² − T_i²) = (4π/Ω) Σ_t 4Δ_t(q̂·d_t)² = 4πN/Ω = ω_p².

The last step needs a complete dipole sum rule. With a single mode of strength N it returns section 2. With several modes, the plasma term is shared among them, so the difference between the spectra is in general not a rigid shift.

**5. A solid with local fields**

Place two electrons in an isotropic harmonic well at each site of the cubic lattice and allow no hopping. The well stands for the total mean-field potential of the ground state, with the repulsion between the electrons already included. This matters: if the harmonic well were the external potential alone, the dipole mode of an isolated well would stay exactly at ω₀, whatever the interaction. The width is b = 1/√(2ω₀) = 1 bohr. Along one axis x = b(A + A†), with A the lowering operator, and [A, A†] = 1 gives

exp(−ikx) = exp(−ikbA†) exp(−ikbA) exp(−k²b²/2).

The first factor leaves ⟨0| unchanged. The second contributes (−ikb)ⁿ⟨0|Aⁿ|n⟩/n! = (−ikb)ⁿ/√n!. So

⟨0|exp(−ikx)|n⟩ = (−ikb)ⁿ exp(−k²b²/2)/√n!,

and the three axes multiply. Excitations up to three quanta are kept. The dipole couples to one quantum alone, with d = b, and 4ω₀b² = 2 = N, so the sum rule is complete.

At a = 7 bohr the lowest modes with a dipole along q are

T = 0.63404 hartree (17.25 eV),

L = 0.68910 hartree (18.75 eV),

L − T = 0.05506 hartree (1.50 eV).

Both lie well above the values without local fields, 0.5000 and 0.5686 hartree. The G≠0 terms thus move both spectra, while the G=0 term separates them. The separation is smaller than the 0.0686 hartree of section 2 because a nearly equal change of ω² is divided by a larger sum of frequencies:

L² − T² = 0.07285 hartree²,

L − T = 0.07285/(0.63404 + 0.68910) = 0.05506 hartree.

The sum over all modes is 0.07327 hartree², equal to ω_p². The remainder belongs to the three-quantum modes, mainly the highest, which moves from 1.57268 to 1.57281 hartree. That small move shows a second way for the spectra to agree. Near 1.573 hartree the lowest mode gives the background

ε_M ≈ 1 − 0.073/(1.573² − 0.634²) ≈ 0.965.

The factor 1/|ε_M|² is about 1.07, and the splitting of 0.00013 hartree is far below the broadening η = 0.01 hartree. Absorption and loss nearly coincide there although the system is a solid. It is sufficient that |ε_M − 1| ≪ 1 throughout the range considered, and isolation is one way to achieve this.

Between the two main peaks, at ω = 0.65 hartree, direct inversion of the matrix with 1331 plane waves gives ε_M = −1.540 + 1.620i. The equation with v̄ gives the same printed digits. The loss there is

1.620/(1.540² + 1.620²) = 0.324,

one fifth of the absorption, because |ε_M|² is about 5.

These numbers describe the model. Exchange and correlation in P are absent, as are hopping and higher excitations. The overlap of neighbouring ground orbitals is 0.002, but along the axis that of first excited orbitals is 0.025 in magnitude and that of three-quantum orbitals is 0.26. The omission of hopping is therefore a modelling choice at this spacing, and the line near 1.573 hartree illustrates the equations, not a realistic band.

**6. Limit of an isolated system**

Write the loss in the same form as the absorption, 1/ε_M = 1 − 4πα_L/Ω. Then

4πα_L/Ω = 1 − 1/(1 + 4πᾱ/Ω) = (4πᾱ/Ω)/(1 + 4πᾱ/Ω),

α_L = ᾱ/(1 + 4πᾱ/Ω).

At fixed broadening η, both Im ε_M and the loss function vanish as 1/Ω, since the cell becomes mostly empty. The quantities to compare are the spectra per system, Im ᾱ and Im α_L, obtained by multiplying by Ω/4π.

As Ω grows, (1/Ω)Σ_G becomes ∫d³k/(2π)³. The single G=0 term contributes (4π/Ω)(q̂·d)² and disappears. The other terms do not: they form the Coulomb matrix K_iso of the isolated system. Dropping all Coulomb terms would therefore be wrong. For the well, with excitations up to three quanta, K_iso raises the dipole mode from 0.5 to 0.65294 hartree.

The approach can be followed for the one-quantum element, where |ρ(k)|² = b²k_x² exp(−k²b²) and v = 4π/k². Cubic symmetry replaces k_x²/k² by 1/3 in the sum over G≠0:

K̄ = (1/Ω) Σ_{G≠0} (4πb²/3) exp(−G²b²).

Add and subtract the G=0 value of this smooth Gaussian. The complete sum equals its integral, up to terms of order exp(−a²/4b²) from neighbouring wells:

K_iso = (4πb²/3) ∫d³k/(2π)³ exp(−k²b²) = 1/(6√π b) = 0.0940 hartree.

Therefore, with the true G=0 term 4πb²/Ω restored for loss,

K̄ = K_iso − 4πb²/(3Ω),

K = K_iso + 8πb²/(3Ω).

Absorption approaches the isolated energy from below and loss from above, with shifts of ω² near the ratio 1:2. At a = 7 bohr they are

0.65294² − 0.63404² = 0.0243 hartree²,

0.68910² − 0.65294² = 0.0485 hartree².

To leading order in 1/Ω, a mode of isolated energy Ω₀ and strength f splits by

L − T ≈ (4πf/Ω)/(2Ω₀) = 2πf/(ΩΩ₀).

With f = 1.9885 and a = 60 bohr this is 0.000089 hartree, equal to the computed splitting at that precision. For η = 0.01 hartree, the largest difference between Im ᾱ and Im α_L, relative to the isolated peak height, is

a = 7 bohr: 100%
a = 15 bohr: 35%
a = 30 bohr: 4.7%
a = 60 bohr: 0.59%

From 30 to 60 bohr it falls by a factor of 8 to within the rounding of these figures, as the volume grows by 8.

**7. Where the coincidence fails**

The limit requires 4π|ᾱ|/Ω ≪ 1. At the peak, T² − z² ≈ −2iΩ₀η, so |ᾱ| ≈ f/(2Ω₀η), and the condition becomes

2πf/(ΩΩ₀) ≪ η.

The splitting must be small compared with the broadening. Hence the product Ωη must go to infinity; letting Ω grow at fixed η is the simplest way. If η goes to zero first, the two lines stay separate in any finite cell. At a = 60 bohr with η = 0.00001 hartree, the splitting is 8.86 η. A Lorentzian of half width η then predicts a loss-to-absorption ratio at T of 1/(1 + 8.86²) ≈ 0.0126, and the computed ratio is 0.0126.

The other condition is q → 0. A fast electron can transfer finite q, and then an isolated system also shows transitions that light does not excite in the dipole limit. For even parity the amplitude starts as q². After division of the squared amplitude by q², the normalization that gives f for dipole modes, the strength grows as q². Between q = 0.01 and 0.02 bohr⁻¹ it grows by 3.999, against 4 for the leading law.

At q = 0.5 bohr⁻¹ along x the isolated well has additional loss lines. Among the two-quantum states the probe reaches only the one with both quanta along x, for which Δ = 2ω₀ = 1 hartree. With b = 1 bohr the even lines therefore share the strength 4Δ|ρ|²/q² = 2q² exp(−q²) = 0.39. That state is one third breathing mode (equal weights on the three axes) and two thirds quadrupole. The quadrupole line at 1.055 hartree thus has strength 0.26. In the calculation, which keeps the three states with both quanta along one axis, it appears as a degenerate pair. The output lists 0.136 for one member of the pair, but the division within the pair is arbitrary and only the sum has meaning. The dipole line has fallen from 1.99 to 1.52. Most of that fall is the Gaussian factor exp(−q²b²) = 0.78, which alone would give 1.55. The rest comes from the three-quantum part of the mode. The mode energies do not move, since K_iso does not contain q.

The coincidence for isolated systems is thus a statement about long-wavelength spectra per system, at a broadening much larger than the splitting. In the model solid, whose modes are discrete, the same equations place absorption at the poles of ε_M and loss at its zeros.

Values computed for the example and the checks

```
well frequency omega0 = 0.500 hartree
density width b = 1.000 bohr; electrons per well = 2
broadening eta = 0.010 hartree
isolated Coulomb element K_iso = 0.09403 hartree
isolated dipole mode energy = 0.65294 hartree
isolated dipole mode strength f = 1.9885 (sum 2.0000)
SOLID: lattice constant = 7 bohr, volume = 343 bohr^3
neighbour overlap, ground orbitals = 0.0022
neighbour overlap, first excited along x = -0.0246
plasma frequency = 0.27069 hartree
plasma frequency squared = 0.07327 hartree^2
no local fields: absorption = 0.50000 hartree
no local fields: loss = 0.56857 hartree
absorption mode T = 0.63404 hartree = 17.253 eV
loss mode L = 0.68910 hartree = 18.751 eV
plasmon shift L-T = 0.05506 hartree = 1.498 eV
L^2-T^2, lowest mode = 0.07285 hartree^2
sum of L^2-T^2, all modes = 0.07327 hartree^2
all T (hartree): 0.63404 1.51967 1.52074 1.57268
all L (hartree): 0.68910 1.51967 1.52074 1.57281
peak height of Im eps_M = 5.745
peak height of loss = 5.284
plane waves in direct matrix = 1331
omega 0.60 hartree: 1/(eps^-1)_00 = 2.60059+0.45609j, 1-v0*chibar_00 = 2.60059+0.45609j
omega 0.65 hartree: 1/(eps^-1)_00 = -1.54030+1.61953j, 1-v0*chibar_00 = -1.54030+1.61953j
omega 0.70 hartree: 1/(eps^-1)_00 = 0.19174+0.12878j, 1-v0*chibar_00 = 0.19174+0.12878j
CELL GROWTH: a (bohr), T, L, L-T (hartree), then differences in % of
isolated peak: absorption-loss, absorption-isolated, loss-isolated
  7 0.63404 0.68910 0.055056 99.98 81.86 93.30
 10 0.64653 0.66558 0.019044 80.49 39.64 65.09
 15 0.65105 0.65671 0.005662 35.31 12.45 24.21
 20 0.65214 0.65453 0.002390 15.63 5.27 10.47
 30 0.65271 0.65341 0.000709 4.68 1.56 3.12
 60 0.65291 0.65300 0.000089 0.59 0.20 0.39
a=60 bohr: first-order splitting = 0.000089 hartree
a=60 bohr, eta=1e-05 hartree: loss/absorption at T = 0.0126
FINITE q = 0.5 bohr^-1, isolated well, strengths divided by q^2:
dipole mode strength = 1.5166
strongest even mode: energy = 1.05491 hartree, strength = 0.1360
even strength ratio, q=0.02 to q=0.01 bohr^-1 = 3.9988
```
